# The Bloch-Siegert Shift of a Linearly Driven Two-Level Resonance: test program

```python
"""Bloch-Siegert shift of a linearly driven two-level system.

Result under test: for H = (w0/2) sz + W cos(w t) sx, with hbar = 1, the
transition probability averaged over time and initial field phase peaks at
    w_res = w0 + W^2/(4 w0) + O(W^4/w0^3).
w0: level splitting; w: drive frequency; W: RWA Rabi frequency at resonance;
c: factor multiplying only the counter-rotating field (c=1: linear drive,
c=0: purely rotating drive). Basis order: excited state, ground state.
All quantities are in Hartree atomic units unless a label says otherwise.
"""
import numpy as np
from scipy import constants
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]], dtype=complex)
SZ = np.array([[1, 0], [0, -1]], dtype=complex)
PAULI = np.array([SX, SY, SZ])
RAISE = (SX + 1j * SY) / 2
IDENTITY = np.eye(2, dtype=complex)

splitting = 0.1
dipole = 1.0
field_amplitude = 0.01
rabi = dipole * field_amplitude


def propagators(omega, rabi_freq, c=1.0, steps=256):
    """Propagators from t=0 to each grid time of one period, ends included."""
    dt = 2 * np.pi / omega / steps
    start = np.arange(steps) * dt

    def pauli_vector(t):
        return np.stack([
            0.5 * rabi_freq * (1 + c) * np.cos(omega * t),
            0.5 * rabi_freq * (1 - c) * np.sin(omega * t),
            np.full_like(t, splitting / 2)], axis=1)

    # Fourth-order Magnus step from the two Gauss points of each interval.
    h1 = pauli_vector(start + dt * (0.5 - np.sqrt(3) / 6))
    h2 = pauli_vector(start + dt * (0.5 + np.sqrt(3) / 6))
    a = dt * (h1 + h2) / 2 - np.sqrt(3) / 6 * dt**2 * np.cross(h1, h2)
    angle = np.linalg.norm(a, axis=1)
    rotation = np.einsum('ni,iab->nab', a / angle[:, None], PAULI)
    step = (np.cos(angle)[:, None, None] * IDENTITY
            - 1j * np.sin(angle)[:, None, None] * rotation)
    result = [IDENTITY]
    for u in step:
        result.append(u @ result[-1])
    return np.array(result)


def mode_inversion(omega, rabi_freq, c=1.0, steps=256):
    """Inversion z(t) over one period of the Floquet mode with x(0) > 0."""
    u = propagators(omega, rabi_freq, c, steps)
    axis = np.array([-np.trace(s @ u[-1]).imag / 2 for s in PAULI])
    axis /= np.linalg.norm(axis)
    if axis[0] < 0:
        axis = -axis
    bloch = np.einsum('i,iab->ab', axis, PAULI)
    evolved = u[:-1] @ bloch @ u[:-1].conj().transpose(0, 2, 1)
    return 0.5 * np.einsum('ab,nba->n', SZ, evolved).real


def resonance(rabi_freq, steps=256):
    """Drive frequency near w0 where the period-averaged inversion vanishes."""
    return brentq(lambda w: mode_inversion(w, rabi_freq, 1.0, steps).mean(),
                  splitting - 0.5 * rabi_freq, splitting + 0.5 * rabi_freq,
                  xtol=1e-14)


def direct_average(omega, c=1.0, periods=1000, stride=16):
    """Time-averaged ground-to-excited probability for each start phase,
    from explicit populations over many periods (smooth Hann weights)."""
    u = propagators(omega, rabi, c)
    sampled = u[:-1][::stride]
    power = IDENTITY
    powers = []
    for _ in range(periods):
        power = u[-1] @ power
        powers.append(power)
    # Amplitude <excited| U(t_k) F^n U(t_j)^dagger |ground>.
    left = np.einsum('ka,nab->nkb', sampled[:, 0, :], np.array(powers))
    amplitude = np.einsum('nkb,jb->nkj', left, sampled[:, 1, :].conj())
    weight = np.sin(np.pi * (np.arange(periods) + 0.5) / periods)**2
    weight /= weight.sum()
    return np.einsum('n,nkj->j', weight, abs(amplitude)**2) / len(sampled)


def direct_centre_shift(c):
    """Line-centre shift from a parabola through 1/P at three frequencies."""
    w = 0.2 * rabi
    low, mid, high = [1 / direct_average(splitting + d, c).mean()
                      for d in (-w, 0.0, w)]
    return w * (low - high) / (2 * (low - 2 * mid + high))


def transformed_residual(rabi_freq):
    """Largest deviation of the exactly transformed Hamiltonian from its
    second-order form, over one period, at the predicted resonance."""
    omega = splitting + rabi_freq**2 / (4 * splitting)
    delta = splitting - omega

    def exp_s(t, sign=1):
        a = RAISE * np.exp(2j * omega * t)
        return expm(sign * rabi_freq / (4 * omega) * (a - a.conj().T))

    dt = 1e-4 / omega
    worst = 0.0
    for t in np.linspace(0, 2 * np.pi / omega, 40, endpoint=False):
        a = RAISE * np.exp(2j * omega * t)
        h = (delta * SZ + rabi_freq * SX + rabi_freq * (a + a.conj().T)) / 2
        derivative = (exp_s(t + dt) - exp_s(t - dt)) / (2 * dt)
        exact = (exp_s(t) @ h + 1j * derivative) @ exp_s(t, -1)
        second = (delta / 2 * SZ + rabi_freq / 2 * SX
                  + rabi_freq**2 / (8 * omega)
                  * (1 + 2 * np.cos(2 * omega * t)) * SZ)
        worst = max(worst, np.linalg.norm(exact - second, 2))
    return worst


predicted = rabi**2 / (4 * splitting)

# The neglected part of the transformed Hamiltonian is of third order.
residual_full = transformed_residual(rabi)
residual_half = transformed_residual(rabi / 2)
residual_order = np.log2(residual_full / residual_half)
assert abs(residual_order - 3) < 0.15

# Populations averaged directly agree with the Floquet-mode formula.
test_frequency = splitting + 0.3 * rabi
z = mode_inversion(test_frequency, rabi)
formula_error = np.max(abs(direct_average(test_frequency)
                           - 0.5 * (1 - z.mean() * z[::16])))
assert formula_error < 1e-5

# The effective detuning gives the mean inversion across the line.
inversion_error = 0.0
for offset in (-0.5, -0.2, 0.2, 0.5):
    w = splitting + offset * rabi
    detuning = splitting - w + rabi**2 / (4 * w)
    effective = detuning / np.hypot(detuning, rabi)
    inversion_error = max(inversion_error, abs(
        mode_inversion(w, rabi).mean() - effective))
assert inversion_error < 5e-3

# Only the counter-rotating field causes the shift, to leading order as c^2.
centres = {c: direct_centre_shift(c) for c in (0.0, 0.5, 1.0)}
for c, shift in centres.items():
    assert abs(shift - c**2 * predicted) < 0.01 * predicted

# Accurate resonance, converged in the time step.
resonant = resonance(rabi)
numerical = resonant - splitting
assert abs(resonance(rabi, 512) - resonant) < 1e-8 * splitting
assert abs(numerical / predicted - 1) < 5e-3

# The error of the leading formula is of fourth order in the drive.
ratios = (0.05, 0.1, 0.2, 0.4)
table = []
for r in ratios:
    shift = resonance(r * splitting) / splitting - 1
    table.append((r, shift, r**2 / 4))
remainder = {r: s - p for r, s, p in table}
remainder_order = np.log2(remainder[0.2] / remainder[0.1])
assert abs(remainder_order - 4) < 0.2

# Fixed initial phase: the maximum moves by an amount of the same order.
phase_rows = []
for degrees, index in ((0, 0), (45, 32), (90, 64)):
    def product(w, k=index):
        inversion = mode_inversion(w, rabi)
        return inversion.mean() * inversion[k]
    best = minimize_scalar(product, method='bounded',
                           bounds=(splitting - 0.2 * rabi,
                                   splitting + 0.2 * rabi),
                           options={'xatol': 1e-10})
    expected = predicted * (1 - np.cos(2 * np.radians(degrees)))
    assert abs(best.x - splitting - expected) < 0.05 * predicted
    phase_rows.append((degrees, best.x - splitting, expected))

average_bare = direct_average(splitting).mean()
average_resonant = direct_average(resonant).mean()
assert abs(average_resonant - 0.5) < 1e-5
assert average_bare < average_resonant

hartree_mev = 1e3 * constants.physical_constants['Hartree energy in eV'][0]

print(f"level splitting w0 = {splitting:.4f} hartree")
print(f"transition dipole d = {dipole:.4f} e*bohr")
print(f"field amplitude E0 = {field_amplitude:.4f} a.u.")
print(f"Rabi frequency W = {rabi:.4f} hartree")
print(f"predicted shift W^2/(4 w0) = {predicted:.6e} hartree")
print(f"propagated shift (zero mean inversion) = {numerical:.6e} hartree")
print(f"propagated shift converted = {numerical * hartree_mev:.4f} meV")
print(f"propagated resonance frequency = {resonant:.8f} hartree")
print(f"propagated/predicted shift = {numerical / predicted:.6f}")
print(f"shift / full linewidth 2W = {numerical / (2 * rabi):.5f}")
print(f"averaged probability at w0 = {average_bare:.6f}")
print(f"averaged probability at w_res = {average_resonant:.6f}")
print("line-centre shift from direct populations (hartree):")
for c, shift in centres.items():
    print(f"  c = {c:.1f}: {shift:.4e}, predicted {c**2 * predicted:.4e}")
print("shift of maximum at fixed start phase w*t0 (hartree):")
for degrees, shift, expected in phase_rows:
    print(f"  {degrees:2d} deg: {shift:.4e}, predicted {expected:.4e}")
print("W/w0, propagated shift/w0, predicted shift/w0, difference/w0:")
for r, shift, leading in table:
    print(f"  {r:.2f}  {shift:.8f}  {leading:.8f}  {shift - leading:.2e}")
print(f"order of remainder in W = {remainder_order:.3f}")
print(f"order of transformed-Hamiltonian residual = {residual_order:.3f}")
print(f"largest error of averaging formula = {formula_error:.1e}")
print(f"largest error of effective inversion = {inversion_error:.1e}")
print("all assertions hold")
```

Printed output:

```
level splitting w0 = 0.1000 hartree
transition dipole d = 1.0000 e*bohr
field amplitude E0 = 0.0100 a.u.
Rabi frequency W = 0.0100 hartree
predicted shift W^2/(4 w0) = 2.500000e-04 hartree
propagated shift (zero mean inversion) = 2.501545e-04 hartree
propagated shift converted = 6.8071 meV
propagated resonance frequency = 0.10025015 hartree
propagated/predicted shift = 1.000618
shift / full linewidth 2W = 0.01251
averaged probability at w0 = 0.499687
averaged probability at w_res = 0.500000
line-centre shift from direct populations (hartree):
  c = 0.0: -8.2309e-10, predicted 0.0000e+00
  c = 0.5: 6.2628e-05, predicted 6.2500e-05
  c = 1.0: 2.5015e-04, predicted 2.5000e-04
shift of maximum at fixed start phase w*t0 (hartree):
   0 deg: -3.9552e-07, predicted 0.0000e+00
  45 deg: 2.5039e-04, predicted 2.5000e-04
  90 deg: 4.9898e-04, predicted 5.0000e-04
W/w0, propagated shift/w0, predicted shift/w0, difference/w0:
  0.05  0.00062510  0.00062500  9.74e-08
  0.10  0.00250155  0.00250000  1.55e-06
  0.20  0.01002391  0.01000000  2.39e-05
  0.40  0.04033228  0.04000000  3.32e-04
order of remainder in W = 3.952
order of transformed-Hamiltonian residual = 2.996
largest error of averaging formula = 1.1e-07
largest error of effective inversion = 7.9e-04
all assertions hold
```
